# Charge Distribution of a Nanometre Grain: Recursion, Neutral Fraction and Gaussian Error: a numerical check

```python
# Result under test: the stationary charge distribution P(Z) of a small grain
# that gains +1 by ion collection (rate up) and -1 by electron collection
# (rate down) obeys P(Z+1) down(Z+1) = P(Z) up(Z).
# Symbols: a = grain radius (nm), Z = charge in units of e,
# alpha = e^2/(4 pi eps0 a k T) for electrons or ions, tau = Ti/Te,
# flux_ratio = n_e v_e/(n_i v_i), psi = -alpha_e Z0 with Z0 the balance charge.
# Main rates: orbital-motion-limited (OML) collection from Maxwellian gases.
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import gammaln

# Rough typical inputs for an iron grain in a magnetron aggregation source
RADIUS = 1.0            # nm
TE = 2.0                # eV
TI_K = 300.0            # K
NI = 1e16               # m^-3
NE_OVER_NI = 0.1
ION_MASS = 39.95 * sc.atomic_mass
PRESSURE_TORR = 0.1
B_FIELD = 0.03          # T
WORK_FUNCTION = 4.5     # eV
ION_GAS_SIGMA = 1e-18   # m^2
AUGER_YIELD = 0.1       # electrons per ion
GRAIN_T = 600.0         # K
ATTEMPT = 1e16          # 1/s, generous attempt rate for tunnelling

TI = sc.k * TI_K / sc.e
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9   # eV nm
TAU = TI / TE
V_E = np.sqrt(8 * TE * sc.e / (np.pi * sc.m_e))
V_I = np.sqrt(8 * TI * sc.e / (np.pi * ION_MASS))


def oml_factor(sign, Z, alpha):
    w = sign * np.asarray(Z, float) * alpha
    return np.exp(-np.maximum(w, 0)) * (1 - np.minimum(w, 0))


def prefactors(a, ne_ratio=NE_OVER_NI):
    area = np.pi * (a * 1e-9) ** 2
    return area * NI * V_I, area * NI * ne_ratio * V_E


def rates(a, Z, ne_ratio=NE_OVER_NI):
    ion, electron = prefactors(a, ne_ratio)
    return (ion * oml_factor(+1, Z, COULOMB / (a * TI)),
            electron * oml_factor(-1, Z, COULOMB / (a * TE)))


def log_recursion(up, down):
    steps = np.log(up[:-1]) - np.log(down[1:])
    return np.concatenate([[0.0], np.cumsum(steps)])


def stationary(up, down):
    logp = log_recursion(up, down)
    p = np.exp(logp - logp.max())
    return p / p.sum()


def gaussian_parameters(a, ne_ratio=NE_OVER_NI):
    ratio = ne_ratio * V_E / V_I
    psi = brentq(lambda x: ratio * np.exp(-x) - 1 - x / TAU, 0, 20,
                 xtol=1e-14)
    alpha_e = COULOMB / (a * TE)
    s = TAU + psi
    return -psi / alpha_e, s / (1 + s) / alpha_e, psi


def lattice_gaussian(Z, centre, variance):
    g = np.exp(-(Z - centre) ** 2 / (2 * variance))
    return g / g.sum()


def charge_grid(a, ne_ratio=NE_OVER_NI):
    z0 = gaussian_parameters(a, ne_ratio)[0]
    return np.arange(-int(2.5 * abs(z0)) - 12, 5)


def moments(Z, p):
    mean = p @ Z
    var = p @ (Z - mean) ** 2
    return mean, var, p @ (Z - mean) ** 3 / var ** 1.5


def neutral(Z, p):
    return p[np.where(Z == 0)[0][0]]


def generator(up, down, double_jump=0.0):
    n = len(up)
    G = np.zeros((n, n))
    for j in range(n):
        if j + 2 < n:
            G[j + 2, j] += double_jump * up[j]
            G[j + 1, j] += (1 - double_jump) * up[j]
        elif j + 1 < n:
            G[j + 1, j] += up[j]
        if j > 0:
            G[j - 1, j] += down[j]
        G[j, j] = -G[:, j].sum()
    return G


def solve_master(G):
    A = G / np.abs(G).max()
    A[-1] = 1.0
    rhs = np.zeros(len(A))
    rhs[-1] = 1.0
    return np.linalg.solve(A, rhs)


def capture_factor(signed_charge, alpha, image):
    """Maxwellian mean of b^2/a^2 from the smallest r^2 (1 - V/E), r >= a."""
    root = np.linspace(1e-3, 7.0, 1200)
    y = root ** 2
    x = 1 + np.geomspace(1e-4, 1e3, 1500)
    if not image:
        x = np.concatenate([[1.0], x])
    V = signed_charge / x
    if image:
        V = V - 1 / (2 * x ** 2 * (x ** 2 - 1))
    b2 = np.min(x ** 2 - np.outer(alpha / y, x ** 2 * V), axis=1)
    f = 2 * root * y * np.exp(-y) * np.maximum(b2, 0)
    return np.sum((f[1:] + f[:-1]) / 2 * np.diff(root))


alpha_e, alpha_i = COULOMB / (RADIUS * TE), COULOMB / (RADIUS * TI)
flux_ratio = NE_OVER_NI * V_E / V_I
Z = charge_grid(RADIUS)
up, down = rates(RADIUS, Z)
P = stationary(up, down)
P0 = neutral(Z, P)
i0 = int(np.where(Z == 0)[0][0])

# Collection factors against capture areas; 1e-3 covers the grid error
for sign, charge, alpha in [(1, -3, alpha_i), (-1, -3, alpha_e),
                            (-1, 2, alpha_e), (1, 0, alpha_i)]:
    direct = capture_factor(sign * charge, alpha, False)
    assert abs(direct / oml_factor(sign, charge, alpha) - 1) < 1e-3
for alpha in (alpha_e, alpha_i):
    direct = capture_factor(0, alpha, True)
    assert abs(direct / (1 + np.sqrt(np.pi * alpha / 2)) - 1) < 1e-3

# Recursion against the master equation and time evolution from neutral
G = generator(up, down)
assert np.max(np.abs(solve_master(G) - P)) < 1e-10
off = np.sqrt(up[:-1] * down[1:])
levels = np.linalg.eigvalsh(np.diag(np.diag(G)) + np.diag(off, 1)
                            + np.diag(off, -1))
relaxation = -1 / levels[-2]
start = (Z == 0).astype(float)
late = expm(G * 12 * relaxation) @ start
assert 0.5 * np.abs(late - P).sum() < 1e-4
assert 0.5 * np.abs(start - P).sum() > 0.5

# Closed product, flux identity and insensitivity to the charge window
k = np.arange(0, 9)
closed = (k * np.log(flux_ratio / alpha_i) - alpha_e * k * (k - 1) / 2
          - gammaln(k + 1 + 1 / alpha_i) + gammaln(1 + 1 / alpha_i))
assert np.allclose(np.log(P[i0 - k] / P0), closed, atol=1e-9)
assert np.isclose(P[i0 + 1] / P0, 1 / (flux_ratio * (1 + alpha_e)))
assert abs((P @ up) / (P @ down) - 1) < 1e-9
Z_wide = np.arange(Z[0] - 10, 6)
P_wide = stationary(*rates(RADIUS, Z_wide))
assert abs(neutral(Z_wide, P_wide) / P0 - 1) < 1e-10

# Gaussian width from numerical derivatives of the rates
z0, var0, psi = gaussian_parameters(RADIUS)
h = 1e-4
u, d = rates(RADIUS, np.array([z0 - h, z0, z0 + h]))
assert abs(u[1] / d[1] - 1) < 1e-9
slope = ((d[2] - d[0]) - (u[2] - u[0])) / (2 * h)
assert abs(u[1] / slope / var0 - 1) < 1e-6

# Large-grain limits; 2 percent allows for the next order in 1/a
big = 1000.0
Zb = charge_grid(big)
ub, db = rates(big, Zb)
Pb = stationary(ub, db)
mb, vb, skb = moments(Zb, Pb)
zb0, vb0, _ = gaussian_parameters(big)
s = TAU + psi
shift_limit = -0.5 * (s / (1 + s)) ** 2
skew_limit = -(COULOMB / (big * TE)) ** 2 * vb0 ** 1.5 / s ** 2
assert abs((mb - zb0) / shift_limit - 1) < 0.02
assert abs(vb / vb0 - 1) < 0.02
assert abs(skb / skew_limit - 1) < 0.02
logb = log_recursion(ub, db)
log_span = logb.max() - logb[np.where(Zb == 0)[0][0]]
assert log_span > np.log(np.finfo(float).max)

# Main deviations from a Gaussian
mean, var, skew = moments(Z, P)
gauss = lattice_gaussian(Z, z0, var0)
matched = lattice_gaussian(Z, mean, var)

# Neglected effects: image force
Zi = np.arange(-10, 3)
ion_pre, el_pre = prefactors(RADIUS)
up_im = ion_pre * np.array([capture_factor(q, alpha_i, True) for q in Zi])
dn_im = el_pre * np.array([capture_factor(-q, alpha_e, True) for q in Zi])
up_im[-1] = 1.0   # the upward rate of the last state is never used
P_im = stationary(up_im, dn_im)

# Ion-gas collisions inside the radius where attraction equals 1.5 kTi,
# counted at the collision rate of undisturbed ions; attraction raises it
gas_density = PRESSURE_TORR * sc.torr / (sc.k * TI_K)
mfp = 1e9 / (gas_density * ION_GAS_SIGMA)   # nm
trap = np.maximum(-Z, 0) * COULOMB / (1.5 * TI)
P_col = stationary(up + ion_pre * 4 * trap ** 3 / (3 * mfp * RADIUS ** 2),
                   down)
P_half = stationary(up, 0.5 * down)
P_full = stationary(*rates(RADIUS, charge_grid(RADIUS, 1.0), 1.0))
P_aug = solve_master(generator(up, down, AUGER_YIELD))


def electron_loss(charge):
    """Level above vacuum, barrier top (eV), tunnelling from
    that level only, thermionic (1/s)."""
    unit = COULOMB / RADIUS
    level = -(WORK_FUNCTION + (charge + 0.5) * unit)
    x = 1 + np.geomspace(1e-3, 1e3, 40000)
    V = unit * (-(charge + 1) / x - 1 / (2 * x ** 2 * (x ** 2 - 1)))
    top = max(V.max(), 0.0)
    tunnel = 0.0
    if level > 0:
        kappa = np.sqrt(2 * sc.m_e * sc.e * np.maximum(V - level, 0)) / sc.hbar
        action = np.sum((kappa[1:] + kappa[:-1]) / 2 * np.diff(x))
        tunnel = ATTEMPT * np.exp(-2 * action * RADIUS * 1e-9)
    kt = sc.k * GRAIN_T
    thermal = (4 * np.pi * (RADIUS * 1e-9) ** 2 * 4 * np.pi * sc.m_e
               * kt ** 2 / sc.h ** 3
               * np.exp(-max(top - level, 0) * sc.e / kt))
    return level, top, tunnel, thermal


gyroradius = sc.m_e * V_E / (sc.e * B_FIELD) * 1e6
debye = 1e6 * np.sqrt(sc.epsilon_0 / (sc.e * NI * (1 / TI + NE_OVER_NI / TE)))
grain_density = NI * (1 - NE_OVER_NI) / abs(mean) * 1e-6

print(f"inputs: a = {RADIUS} nm, Te = {TE} eV, Ti = {TI_K} K = {TI:.5f} eV")
print(f"inputs: n_i = {NI*1e-6:.1e} cm^-3, n_e/n_i = {NE_OVER_NI}")
print(f"inputs: ion mass = {ION_MASS/sc.atomic_mass:.2f} u")
print(f"e^2/(4 pi eps0) = {COULOMB:.5f} eV nm")
print(f"alpha_e = {alpha_e:.4f}, alpha_i = {alpha_i:.3f}, tau = {TAU:.5f}")
print(f"mean speeds: electron {V_E:.4e} m/s, ion {V_I:.2f} m/s")
print(f"flux ratio R = {flux_ratio:.3f}")
print(f"neutral-grain rates: ion {ion_pre:.3f} 1/s, electron {el_pre:.1f} 1/s")
print("Z, up (1/s), down (1/s), P, Gaussian, moment-matched Gaussian:")
for q in range(-6, 2):
    j = i0 + q
    print(f"  {q:+d} {up[j]:.4e} {down[j]:.4e} {P[j]:.4e} "
          f"{gauss[j]:.4e} {matched[j]:.4e}")
print(f"neutral fraction = {P0:.5f} = {100*P0:.3f} percent")
print(f"positive fraction = {P[i0+1:].sum():.3e}")
print(f"Gaussian positive fraction = {gauss[i0+1:].sum():.3e}")
print(f"mean = {mean:.4f} e, variance = {var:.4f} e^2, skewness = {skew:.4f}")
print(f"Gaussian: psi = {psi:.4f}, Z0 = {z0:.4f} e, var = {var0:.4f} e^2")
print(f"Gaussian/true neutral fraction = {gauss[i0]/P0:.4f}")
print(f"moment-matched/true neutral fraction = {matched[i0]/P0:.4f}")
print(f"total variation distance: Gaussian {0.5*np.abs(gauss-P).sum():.4f}, "
      f"matched {0.5*np.abs(matched-P).sum():.4f}")
print(f"mean shift: actual {mean-z0:.4f} e, large-grain {shift_limit:.4f} e")
print(f"relaxation time = {relaxation*1e3:.4f} ms")
print("a (nm), mean (e), variance (e^2), P(0), Gaussian P(0), distance:")
for a in (1.0, 2.0, 3.0, 5.0, 10.0):
    Za = charge_grid(a)
    Pa = stationary(*rates(a, Za))
    ma, va, _ = moments(Za, Pa)
    ga = lattice_gaussian(Za, *gaussian_parameters(a)[:2])
    print(f"  {a:.0f} {ma:.4f} {va:.4f} {neutral(Za, Pa):.4e} "
          f"{neutral(Za, ga):.4e} {0.5*np.abs(ga-Pa).sum():.4f}")
print(f"a = {big:.0f} nm test: shift {mb-zb0:.5f} e, skewness {skb:.5f}, "
      f"limit {skew_limit:.5f}")
print(f"a = {big:.0f} nm test: ln(Pmax/P(0)) = {log_span:.1f}")
print(f"image force: neutral fraction {neutral(Zi, P_im):.5f}, "
      f"positive {P_im[Zi > 0].sum():.3e}, mean {P_im @ Zi:.4f} e")
print(f"image factors: ion at Z=0 {up_im[Zi == 0][0]/ion_pre:.3f}, "
      f"ion at Z=-1 {up_im[Zi == -1][0]/ion_pre:.3f}, "
      f"electron at Z=0 {dn_im[Zi == 0][0]/el_pre:.3f}")
print(f"gas collisions (undisturbed-ion rate) at {PRESSURE_TORR} Torr: free path {mfp*1e-3:.1f} um, "
      f"neutral fraction {P_col[i0]:.5f}")
print(f"half electron collection: neutral fraction {P_half[i0]:.5f}")
print(f"n_e/n_i = 1: neutral fraction "
      f"{neutral(charge_grid(RADIUS, 1.0), P_full):.4e}")
print(f"ion-induced emission, yield {AUGER_YIELD}: neutral {P_aug[i0]:.5f}, "
      f"positive {P_aug[i0+1:].sum():.3e}")
print(f"electron loss, work function {WORK_FUNCTION} eV, grain {GRAIN_T} K:")
print("Z, level above vacuum (eV), barrier top (eV), tunnel from level, thermal (1/s):")
for q in (-3, -4, -5):
    lev, top, tun, therm = electron_loss(q)
    print(f"  {q} {lev:.3f} {top:.3f} {tun:.2e} {therm:.2e}")
keep = Z >= -4
P_cut = stationary(up[keep], down[keep])
print(f"population at Z <= -5: {P[Z <= -5].sum():.3e}; "
      f"neutral fraction without it {neutral(Z[keep], P_cut):.5f}")
print(f"electron gyroradius at {B_FIELD} T = {gyroradius:.1f} um, "
      f"Debye length = {debye:.2f} um")
print(f"grain density for charge neutrality = {grain_density:.3e} cm^-3")
print("all good")
```

It prints:

```
inputs: a = 1.0 nm, Te = 2.0 eV, Ti = 300.0 K = 0.02585 eV
inputs: n_i = 1.0e+10 cm^-3, n_e/n_i = 0.1
inputs: ion mass = 39.95 u
e^2/(4 pi eps0) = 1.43996 eV nm
alpha_e = 0.7200, alpha_i = 55.700, tau = 0.01293
mean speeds: electron 9.4645e+05 m/s, ion 398.74 m/s
flux ratio R = 237.359
neutral-grain rates: ion 12.527 1/s, electron 2973.3 1/s
Z, up (1/s), down (1/s), P, Gaussian, moment-matched Gaussian:
  -6 4.1990e+03 3.9549e+01 1.4613e-05 2.8110e-07 2.0080e-06
  -5 3.5013e+03 8.1250e+01 7.5522e-04 7.7883e-05 2.8935e-04
  -4 2.8035e+03 1.6692e+02 1.5841e-02 5.3529e-03 1.1633e-02
  -3 2.1058e+03 3.4292e+02 1.2951e-01 9.1265e-02 1.3047e-01
  -2 1.4080e+03 7.0449e+02 3.8710e-01 3.8600e-01 4.0829e-01
  -1 7.1027e+02 1.4473e+03 3.7660e-01 4.0498e-01 3.5647e-01
  +0 1.2527e+01 2.9733e+03 8.9961e-02 1.0540e-01 8.6829e-02
  +1 8.0816e-24 5.1141e+03 2.2036e-04 6.8053e-03 5.9008e-03
neutral fraction = 0.08996 = 8.996 percent
positive fraction = 2.204e-04
Gaussian positive fraction = 6.915e-03
mean = -1.6063 e, variance = 0.7834 e^2, skewness = -0.2329
Gaussian: psi = 1.0552, Z0 = -1.4656 e, var = 0.7173 e^2
Gaussian/true neutral fraction = 1.1717
moment-matched/true neutral fraction = 0.9652
total variation distance: Gaussian 0.0505, matched 0.0279
mean shift: actual -0.1408 e, large-grain -0.1334 e
relaxation time = 0.7248 ms
a (nm), mean (e), variance (e^2), P(0), Gaussian P(0), distance:
  1 -1.6063 0.7834 8.9961e-02 1.0540e-01 0.0505
  2 -3.0681 1.4987 9.8401e-03 1.6678e-02 0.0374
  3 -4.5324 2.2154 1.0843e-03 3.0473e-03 0.0289
  5 -7.4626 3.6497 1.3357e-05 1.1820e-04 0.0217
  10 -14.7897 7.2360 2.3567e-10 4.6895e-08 0.0148
a = 1000 nm test: shift -0.13338 e, skewness -0.00873, limit -0.00873
a = 1000 nm test: ln(Pmax/P(0)) = 2157.8
image force: neutral fraction 0.05346, positive 7.735e-04, mean -2.0634 e
image factors: ion at Z=0 10.354, ion at Z=-1 108.005, electron at Z=0 2.063
gas collisions (undisturbed-ion rate) at 0.1 Torr: free path 310.7 um, neutral fraction 0.09157
half electron collection: neutral fraction 0.22910
n_e/n_i = 1: neutral fraction 2.1326e-04
ion-induced emission, yield 0.1: neutral 0.10793, positive 5.537e-03
electron loss, work function 4.5 eV, grain 600.0 K:
Z, level above vacuum (eV), barrier top (eV), tunnel from level, thermal (1/s):
  -3 -0.900 1.677 0.00e+00 7.66e-09
  -4 0.540 2.720 3.20e-06 1.66e-05
  -5 1.980 3.814 1.05e+09 1.34e-02
population at Z <= -5: 7.699e-04; neutral fraction without it 0.09003
electron gyroradius at 0.03 T = 179.4 um, Debye length = 11.94 um
grain density for charge neutrality = 5.603e+09 cm^-3
all good
```
